# Silica thickness from ion-beam oxygen counts and adsorbed water

## Question

An ultrathin oxide on Si(100) is examined by Rutherford backscattering. Singly charged helium ions of energy $E=1.0$ MeV arrive along the surface normal, which is a channelling direction of the crystal. A detector at laboratory scattering angle $\theta=100^\circ$ counts the helium scattered by oxygen.

Data:

- collected charge $Q=50\ \mu$C, detector solid angle $\Omega=2.0$ msr;
- gross counts in the oxygen window $G=9000$; background $B=4540$, taken from a neighbouring window of equal width and equal mean background;
- helium-to-oxygen mass ratio $r=0.2501$; $e^2/4\pi\varepsilon_0=1.440$ MeV fm;
- conversion for silica $c=4.5\times10^{15}$ O cm$^{-2}$ nm$^{-1}$;
- rough stopping power of the film and of silicon for helium $S=0.3$ keV/nm; rough detector resolution 15 keV (full width at half maximum).

Treat the film as amorphous, stoichiometric SiO$_2$ whose oxygen atoms are all exposed to the beam.

**(a)** Relate $c$ to the mass density of silica. Is the given value reasonable?

**(b)** Derive the laboratory cross section for scattering by oxygen, including the recoil of the target, and evaluate it.

**(c)** Find the oxygen areal density, the apparent oxide thickness and its counting error.

**(d)** The surface carries $N_w=1.0\times10^{15}$ water molecules per cm$^2$, which stay there during the measurement. Find the resulting thickness error and the corrected thickness. How does the error depend on oxide thickness, and how does it differ from an error in $c$?

**(e)** Can the spectrum separate the water from the oxide? Is the thickness error equal to the thickness of the water layer?

**(f)** Estimate the main effects left out, and say what they mean for a real oxide.

## Model answers

### (a) From density to oxygen per nanometre

In silica each silicon atom has four bonds to oxygen, and each oxygen atom is shared by two silicon atoms. There are therefore $4/2=2$ oxygen atoms per silicon atom. With mass density $\rho$ and molar mass $M=60.08$ g/mol of SiO$_2$, the number of oxygen atoms per volume is

$$n_O=\frac{2\rho N_A}{M}.$$

A layer 1 nm thick has a volume of $10^{-7}$ cm$^3$ per cm$^2$ of surface. For the usual density of about 2.20 g/cm$^3$,

$$c=\frac{2(2.20)(6.022\times10^{23})}{60.08}\times10^{-7}=4.41\times10^{15}\ \text{O cm}^{-2}\,\text{nm}^{-1}.$$

The given value is 2% larger and corresponds to 2.245 g/cm$^3$. It is a reasonable rounded value. Since the beam counts atoms, an oxide thickness found from the counts is a silica-equivalent thickness: the thickness that the counted oxygen would have as silica of this density.

### (b) The cross section

**Relative motion.** Let $k=Z_1Z_2e^2/4\pi\varepsilon_0$ with $Z_1=2$, $Z_2=8$. In the centre-of-mass frame the problem is that of one particle of reduced mass $\mu$, initial speed $v_0$ and impact parameter $b$, repelled by a force $k/r_{12}^2$, where $r_{12}$ is the separation. It is deflected by an angle $\chi$. Its speed is the same before and after, so its momentum changes by

$$|\Delta\mathbf p|=2\mu v_0\sin(\chi/2).$$

This change lies along the symmetry axis of the orbit. Measure the polar angle $\varphi$ from that axis; it runs from $-(\pi-\chi)/2$ to $(\pi-\chi)/2$. Conservation of angular momentum, $\mu r_{12}^2\,d\varphi/dt=\mu v_0b$, gives $dt=r_{12}^2\,d\varphi/(v_0b)$. The factor $r_{12}^2$ cancels in the impulse:

$$|\Delta\mathbf p|=\int\frac{k\cos\varphi}{r_{12}^2}\,dt=\frac{k}{v_0b}\int_{-(\pi-\chi)/2}^{(\pi-\chi)/2}\cos\varphi\,d\varphi=\frac{2k}{v_0b}\cos(\chi/2).$$

Equating the two expressions and using $E_{cm}=\mu v_0^2/2$,

$$b=\frac{k}{2E_{cm}}\cot(\chi/2).$$

Ions from the ring of area $2\pi b\,|db|$ go into the solid angle $2\pi\sin\chi\,d\chi$. With $|db/d\chi|=k/[4E_{cm}\sin^2(\chi/2)]$ and $\sin\chi=2\sin(\chi/2)\cos(\chi/2)$,

$$\left(\frac{d\sigma}{d\Omega}\right)_{cm}=\frac{b}{\sin\chi}\left|\frac{db}{d\chi}\right|=\left(\frac{k}{4E_{cm}}\right)^2\frac{1}{\sin^4(\chi/2)}.$$

**Return to the laboratory.** The centre of mass moves at $rv_0/(1+r)$. In its frame the helium has speed $v_0/(1+r)$ before and after the collision. Write the final laboratory speed as $w\,v_0/(1+r)$. Adding velocities along and across the beam gives

$$w\cos\theta=r+\cos\chi,\qquad w\sin\theta=\sin\chi.$$

Eliminating $\chi$ by $\cos^2\chi+\sin^2\chi=1$ gives $w^2-2rw\cos\theta+r^2-1=0$. For $r<1$ the positive root is

$$w=r\cos\theta+R,\qquad R=\sqrt{1-r^2\sin^2\theta}.$$

The fraction of its energy that the ion keeps is $K=w^2/(1+r)^2$.

The same ions are counted in both frames, so the cross section is multiplied by the ratio of solid angles, $d\cos\chi/d\cos\theta$. From $R^2=1-r^2+r^2\cos^2\theta$ follows $dR/d\cos\theta=r^2\cos\theta/R$, and so

$$\frac{dw}{d\cos\theta}=r+\frac{r^2\cos\theta}{R}=\frac{rw}{R}.$$

Since $\cos\chi=w\cos\theta-r$,

$$\frac{d\cos\chi}{d\cos\theta}=w+\cos\theta\,\frac{rw}{R}=\frac{w(R+r\cos\theta)}{R}=\frac{w^2}{R}.$$

With $E_{cm}=E/(1+r)$ the laboratory cross section is

$$\sigma=\left(\frac{k}{4E}\right)^2\frac{(1+r)^2\,w^2}{R\,\sin^4(\chi/2)}.$$

For a very heavy target, $r\to0$, we have $w=R=1$ and $\chi=\theta$, and the fixed-target Rutherford formula returns.

**Numbers.** At $100^\circ$, $\cos\theta=-0.1736$ and $\sin\theta=0.9848$. Then

- $R=0.9692$ and $w=0.9692-0.0434=0.9258$;
- $K=(0.9258/1.2501)^2=0.548$;
- $\cos\chi=-0.1608-0.2501=-0.4109$;
- $\sin^2(\chi/2)=(1-\cos\chi)/2=0.7054$.

The prefactor is $k/4E=16(1.440)/4=5.760$ fm. Hence

$$\sigma=(5.760)^2\,\frac{(1.2501)^2(0.9258)^2}{(0.9692)(0.7054)^2}\ \text{fm}^2=92.1\ \text{fm}^2=9.21\times10^{-25}\ \text{cm}^2/\text{sr}.$$

Numerical integration of the classical deflection, followed by numerical differentiation of the scattering angle with respect to $b$, gives the same value.

### (c) From counts to thickness

The number of ions is $N_i=Q/e=3.121\times10^{14}$. In a film this thin an ion has a very small chance of scattering at a large angle, so the contributions of the atoms add. At normal incidence each ion meets $N_O$ oxygen atoms per unit area and reaches the detector with probability $N_O\sigma\Omega$. If the oxygen window holds the whole oxygen peak and the neighbouring window none of it, the net counts are

$$Y=G-B=N_i\,\Omega\,\sigma\,N_O.$$

With $Y=9000-4540=4460$,

$$N_O=\frac{4460}{(3.121\times10^{14})(2.0\times10^{-3})(9.213\times10^{-25})}=7.76\times10^{15}\ \text{O cm}^{-2}.$$

If all this oxygen is assigned to silica,

$$t_{app}=\frac{N_O}{c}=\frac{7.756\times10^{15}}{4.5\times10^{15}}=1.72\ \text{nm}.$$

The two windows are counted independently, so their variances add even though their counts are subtracted. For Poisson counts each variance is estimated by the count itself:

$$s_Y=\sqrt{G+B}=\sqrt{13540}=116.$$

The relative error is $116/4460=2.6\%$, which is 0.045 nm. At fixed geometry, $G$ and $B$ both grow in proportion to $Q$, so this relative error falls as $Q^{-1/2}$.

### (d) The effect of water

A water molecule contains one oxygen atom. Its hydrogen does not contribute to the oxygen peak: helium is heavier than hydrogen, so for this pair $r>1$ and $w\cos\theta=r+\cos\chi>0$, which means that hydrogen scatters helium only forward. The count per molecule is the same if the water has reacted with the surface,

$$\text{Si–O–Si}+\text{H}_2\text{O}\rightarrow 2\,\text{Si–OH},$$

because one bridging oxygen has become two hydroxyl oxygens. In both cases one oxygen atom has been added. For an oxide of silica-equivalent thickness $t_{ox}$,

$$N_O=c\,t_{ox}+N_w.$$

Division by $c$ gives

$$t_{app}=t_{ox}+\frac{N_w}{c},\qquad \delta t=\frac{N_w}{c}=\frac{1.0\times10^{15}}{4.5\times10^{15}}=0.22\ \text{nm}.$$

The corrected thickness is $1.724-0.222=1.50$ nm. The error is nearly 15% of this and about five times the counting error. Collecting more charge reduces the counting error but leaves the offset unchanged, provided that the beam does not remove the water.

The offset does not contain $t_{ox}$. At the same water coverage it is 22% of a 1 nm oxide and 7% of a 3 nm oxide. Poisson counts simulated for these two thicknesses, with and without the water, gave a mean offset of 0.222 nm in both cases.

An error in $c$ behaves differently. Let the film have the geometrical thickness $t_{true}$ and really contain $c_{true}$ oxygen atoms per cm$^2$ and per nm, while the analysis uses $c$. Then $N_O=c_{true}t_{true}+N_w$, and division by $c$ gives

$$t_{app}=\frac{c_{true}}{c}\,t_{true}+\frac{N_w}{c}.$$

The wrong density changes the slope of apparent against true thickness, whereas the water changes the intercept. Within this model, a series of films with the same density and the same water coverage can therefore distinguish the two, if their true thickness is known independently. In a real series, extra oxygen at the interface, estimated in part (f), also adds to the intercept, and an error in $Q\Omega$ scales both slope and intercept. The intercept alone therefore does not give the water coverage, nor the slope alone the density. With the value $4.41\times10^{15}$ from part (a) used in the analysis, the offset becomes 0.227 nm instead of 0.222 nm. This change of 0.005 nm is well below the counting error of 0.045 nm.

The correction requires knowledge of $N_w$. If it is known merely to lie between zero and $1.0\times10^{15}$ cm$^{-2}$, the oxide thickness lies between 1.50 and 1.72 nm, before the counting error is included. This uncertainty is one-sided, because water can add oxygen counts but cannot remove them.

### (e) What the spectrum can show

Compare oxygen at the surface with oxygen at depth $x$. An ion reaching depth $x$ has lost $Sx$ before the collision, and this loss is reduced by the factor $K$ on scattering. On the way out it travels $x/|\cos\theta|$ and loses $Sx/|\cos\theta|$. Taking the same rough $S$ on both paths, the detected energy is lower by

$$\Delta E=Sx\left(K+\frac{1}{|\cos\theta|}\right)=(0.3)(1.50)(0.548+5.76)=2.8\ \text{keV}.$$

This is the shift across the whole oxide, and it is far below the resolution of 15 keV. Oxygen in the water and oxygen in the film therefore fall into one unresolved peak. Separating them by energy would require a total energy spread well below 2.8 keV, because oxygen just beneath the water is shifted much less than oxygen at the bottom of the film. This includes the spread caused by the range of scattering angles that the detector accepts. Differentiating $K$ gives $|dK/d\theta|=2Kr\sin\theta/R=0.279$ per radian, which is 4.9 keV per degree at 1 MeV, so a better detector alone would not suffice. Even with a narrow range of angles, random variation in the energy lost in the film (straggling) would add to the spread.

The offset is not the geometrical thickness of the water. Liquid water contains $n_w=3.34\times10^{22}$ molecules per cm$^3$, so at liquid density the layer would have thickness

$$\frac{N_w}{n_w}=\frac{1.0\times10^{15}}{3.34\times10^{22}}\ \text{cm}=0.30\ \text{nm}.$$

Silica at the chosen $c$ contains $4.5\times10^{22}$ oxygen atoms per cm$^3$. The same number of oxygen atoms fills a thinner layer there, by the factor $3.34/4.5=0.74$, which turns 0.30 nm into 0.22 nm. The coverage is about one molecular layer, since $n_w^{2/3}=1.04\times10^{15}$ cm$^{-2}$. Bulk density serves here as a measure of size; it is not a structural model of adsorbed water.

### (f) Effects left out, and the real oxide

**Interface.** The model changes abruptly from SiO$_2$ to silicon. At a real interface some silicon atoms are only partly oxidised. As an estimate, take one Si(100) plane with one oxygen atom per silicon atom. It holds $6.78\times10^{14}$ O cm$^{-2}$, equivalent to 0.15 nm of silica. If "oxide thickness" means fully oxidised silica alone, this amount must also be subtracted, which leaves about 1.35 nm. If the transition layer belongs to the oxide, its oxygen is rightly counted, but the silica-equivalent thickness need not equal the geometrical one.

**Density.** Using $4.41\times10^{15}$ in place of $4.5\times10^{15}$ raises the apparent thickness by 0.035 nm.

**Energy loss.** Crossing the film costs the ion about 0.5 keV out of 1000 keV. Since $\sigma\propto E^{-2}$, the cross section rises by at most about 0.1% within this estimate.

**Electron screening.** The electrons of the oxygen atom lower the potential energy of a bare helium nucleus at the oxygen nucleus by 1.21 keV, in an unrestricted Hartree–Fock calculation with the cc-pVTZ basis. That calculation omits electron correlation and the electron carried by the ion. The energy is 0.15% of $E_{cm}=0.80$ MeV, so the cross section should change by a fraction of this order.

**Nuclear forces.** In a head-on collision the relative motion stops at the separation $k/E_{cm}=23.04/0.80=28.8$ fm, and an ion scattered through a smaller angle stays farther away. The nuclear radii add up to roughly 4.9 fm, so the Coulomb force suffices here.

**Background.** Silicon keeps the larger energy fraction 0.714. If the rough $S$ is taken as constant, although it changes as the ion slows, silicon at a depth of about 85 nm returns helium at the same energy as surface oxygen:

$$\frac{(0.714-0.548)(1000\ \text{keV})}{(0.3\ \text{keV/nm})(0.714+5.76)}\approx85\ \text{nm}.$$

Channelling reduces this signal but does not remove it. With a 30 keV window and a rough channelled yield of 3% of the random yield, the silicon cross section gives about 4400 counts, close to the background chosen for the question.

**Window width.** Part (c) assumes that the window holds the whole oxygen peak. The detector resolution corresponds to a standard deviation of $15/2.355=6.4$ keV. A circular aperture of 2.0 msr accepts angles within about $1.4^\circ$ of its centre, which adds about 3.5 keV. Together they give about 7.3 keV, so roughly 4% of a centred peak would fall outside a 30 keV window. If none of these counts enter the background window, the apparent thickness is lowered by about 0.07 nm, more than the counting error. If the background window directly adjoins the oxygen window, about half of the lost counts fall into it and are subtracted as well, which raises the loss to about 0.10 nm. A real analysis needs a wider oxygen window and a background window clear of the peak, or a correction for both losses.

**The real case.** An oxide of 1 to 2 nm is in the range of native oxides and of thin gate oxides on silicon. The beam energy, resolution and channelled yield are rough values for this kind of measurement, while the water coverage is an assumption: the real coverage depends on the surface, its history and the vacuum. Of the model's assumptions about the film itself, the abrupt interface matters most among those estimated here, at about 0.15 nm. Oxygen in any other surface contaminant enters as water does, with its number of oxygen atoms per area in place of $N_w$. A statement of thickness to 0.1 nm therefore needs a measured or controlled surface coverage, a stated definition of the interface, and a product $Q\Omega\sigma$ known to much better than 6%, since an error of about 6% in it alone shifts the apparent thickness by 0.1 nm. The beam energy and the scattering angle enter through $\sigma$: an error of $1^\circ$ in the angle changes it by about 3%. The numerical output lists the main values.

## Table of computed values

```
Conversion used: 4.50e+15 O/(cm2 nm)
Silica density, usual: 2.20 g/cm3
Conversion from that density: 4.410e+15 O/(cm2 nm)
Same, counted in bonded network: 4.410e+15 O/(cm2 nm)
Density implied by conversion used: 2.245 g/cm3
Beam energy: 1.0 MeV
Scattering angle: 100 degrees
Beam charge: 50 uC
Number of He ions: 3.1208e+14
Solid angle: 2.0 msr
Cross section of O, formula: 9.2129e-25 cm2/sr
Cross section of O, trajectories: 9.2129e-25 cm2/sr
Gross counts: 9000
Background counts: 4540
Net counts: 4460
Standard error of net counts: 116
Oxygen areal density: 7.756e+15 O/cm2
Apparent thickness: 1.724 nm
Water assumed: 1.0e+15 molecules/cm2
Spurious thickness: 0.222 nm
Spurious thickness at usual density: 0.227 nm
Corrected oxide thickness: 1.501 nm
Counting error of thickness: 0.045 nm
Spurious part of corrected thickness: 14.8 %
Simulated offset, 1 nm oxide: 0.222 nm
Simulated offset, 3 nm oxide: 0.222 nm
Water molecules per volume, liquid: 3.343e+22 per cm3
Geometrical thickness of the water: 0.299 nm
One molecular layer of water: 1.04e+15 molecules/cm2
Kinematic factor of O: 0.5484
Kinematic factor of Si: 0.7140
Stopping power, rough: 0.3 keV/nm
Energy shift top to bottom of oxide: 2.8 keV
Detector resolution, rough: 15 keV
Oxygen window width: 30 keV
Channelled yield fraction, rough: 0.03
Depth of Si under the O peak: 85 nm
Estimated Si background: 4426 counts
Interface oxygen, one Si plane: 6.78e+14 O/cm2
Interface oxygen as silica: 0.151 nm
Thickness change at usual density: 0.035 nm
Cross section change, energy loss: 0.10 %
Electron screening energy, UHF/cc-pVTZ: 1.21 keV
Screening / centre-of-mass energy: 0.15 %
Head-on closest approach: 28.8 fm
Sum of nuclear radii, rough: 4.9 fm
```
